# Why two isolated hydrogen atoms cannot form a stable molecule: a program that tests the result

```python
# RESULT UNDER TEST: two isolated ground-state H atoms keep the internal energy
#   E_int = mu v^2/2 + V(r) = E_rel >= 0,
# while a stable molecule needs E_int < 0. Binding therefore needs a third
# body or a photon to remove energy.
# Symbols: m atom mass, mu = m/2 reduced mass, v relative velocity, r separation,
# V Morse model attraction (zero at infinite separation), J rotational number.
# Working units: nm, fs, eV; mass in eV fs^2/nm^2; speed 1 nm/fs = 1e6 m/s.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.fft import fft, ifft
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, lu_factor, lu_solve
from scipy.optimize import brentq

eV = sc.e
hbar = sc.hbar / eV * 1e15
m_kg = sc.m_p + sc.m_e
m = m_kg / eV * 1e12
mu = m / 2
depth, a, r_e = 4.7, 20.0, 0.074          # chosen round model parameters


def V(r):
    y = np.exp(-a * (r - r_e))
    return depth * (y * y - 2 * y)


def dV(r):
    y = np.exp(-a * (r - r_e))
    return -2 * a * depth * (y * y - y)


def hamiltonian(r, potential):
    """Radial Hamiltonian on uniform points, sinc basis."""
    h = r[1] - r[0]
    n = np.arange(len(r))
    d = n[:, None] - n[None, :]
    safe = np.where(d == 0, 1, d)
    t = np.where(d == 0, np.pi**2 / 3, 2.0 * (-1.0)**np.abs(d) / safe**2)
    return hbar**2 / (2 * mu * h * h) * t + np.diag(potential)


# ---- Energy ledger in the laboratory frame
v1 = np.array([0.004, 0.0])
v2 = np.array([0.0, 0.003])
v_rel = v1 - v2
K_lab = 0.5 * m * (v1 @ v1 + v2 @ v2)
P = m * (v1 + v2)
K_cm = P @ P / (4 * m)
E_rel = 0.5 * mu * (v_rel @ v_rel)
rng = np.random.default_rng(1)
for _ in range(200):
    w1, w2 = rng.normal(size=(2, 3)) * 0.004
    lab = 0.5 * m * (w1 @ w1 + w2 @ w2)
    total_p = m * (w1 + w2)
    left = lab - total_p @ total_p / (4 * m)
    assert abs(left - 0.5 * mu * np.sum((w1 - w2)**2)) < 1e-12
assert abs(K_lab - K_cm - E_rel) < 1e-12

# ---- Classical two-atom encounters, both atoms followed in the laboratory
def two_atoms(t, s):
    d = s[0:2] - s[2:4]
    r = np.hypot(*d)
    f = -dV(r) * d / r
    return np.concatenate([s[4:6], s[6:8], f / m, -f / m])


u = v_rel / np.hypot(*v_rel)
side = np.array([-u[1], u[0]])
times = np.arange(0, 2000.1, 0.5)
impacts = [0.0, 0.1, 0.2, 0.3, 0.4]
final_sep, drift = [], []
for b in impacts:
    start = np.concatenate([-1.5 * u + b * side, [0, 0], v1, v2])
    s = solve_ivp(two_atoms, (0, 2000), start, method="DOP853",
                  t_eval=times[times <= 2000], rtol=1e-10, atol=1e-12).y
    r = np.hypot(s[0] - s[2], s[1] - s[3])
    vr2 = (s[4] - s[6])**2 + (s[5] - s[7])**2
    e_int = 0.5 * mu * vr2 + V(r)
    final_sep.append(r[-1])
    drift.append(np.max(np.abs(e_int - E_rel)))
    if b == 0.1:
        contact = 0.5 * np.sum(r < 0.3)
        r_close = r.min()
        K_peak = np.max(0.5 * mu * vr2)
assert min(final_sep) > 1.5 and max(drift) < 1e-5

# ---- Bound levels (J = 0) and a quantum wave packet
N, L = 1024, 5.0
x = np.arange(N) * L / N
dx = L / N
levels, states = eigh(hamiltonian(x, V(x)), subset_by_value=(-10, 0))
lam = np.sqrt(2 * mu * depth) / (a * hbar)
nv = np.arange(int(np.floor(lam - 0.5)) + 1)
morse = -depth * (1 - (nv + 0.5) / lam)**2
assert len(levels) == len(morse)
assert np.max(np.abs(levels - morse)) < 1e-5
B0, B_top = -levels[0], -levels[-1]

k0 = np.sqrt(2 * mu * E_rel) / hbar
psi = np.exp(-(x - 2.0)**2 / (4 * 0.15**2) - 1j * k0 * x)
psi /= np.sqrt(np.sum(np.abs(psi)**2))
dt = 0.02
k = 2 * np.pi * np.fft.fftfreq(N, dx)
half_v = np.exp(-0.5j * V(x) * dt / hbar)
full_t = np.exp(-0.5j * hbar * k * k * dt / mu)
full_v = half_v**2
inside, bound = [], []
for block in range(80):
    psi = psi * half_v
    for step in range(500):
        psi = ifft(full_t * fft(psi))
        psi *= full_v if step < 499 else half_v
    inside.append(np.sum(np.abs(psi[x < 0.3])**2))
    bound.append(np.sum(np.abs(states.T @ psi)**2))
assert max(inside) > 0.05 and inside[-1] < 0.01
assert max(bound) < 1e-4

# ---- Collinear encounter with a third body; last run has it switched off
lag = np.append(np.arange(0.30, 0.905, 0.01), 0.40)
on = np.ones(len(lag))
on[-1] = 0.0
mM = 2 * m
wall, steep = 50.0, 40.0
half_speed = 0.5 * np.hypot(*v_rel)
xa, xb, xm = -0.5 + 0 * lag, 0.5 + 0 * lag, 0.5 + lag
va, vb, vm = half_speed + 0 * lag, -half_speed + 0 * lag, -0.004 + 0 * lag


def forces():
    fp = dV(xb - xa)
    fw = on * wall * steep * np.exp(-steep * (xm - xb))
    return fp, -fp - fw, fw


def cm_energy():
    vc = (m * va + m * vb + mM * vm) / (2 * m + mM)
    kin = 0.5 * (m * (va - vc)**2 + m * (vb - vc)**2 + mM * (vm - vc)**2)
    pot = V(xb - xa) + on * wall * np.exp(-steep * (xm - xb))
    return kin + pot, 0.5 * mM * (vm - vc)**2


E_tot = cm_energy()[0]
h = 0.01
fa, fb, fm = forces()
for step in range(60000):
    va = va + 0.5 * h * fa / m
    vb = vb + 0.5 * h * fb / m
    vm = vm + 0.5 * h * fm / mM
    xa, xb, xm = xa + h * va, xb + h * vb, xm + h * vm
    fa, fb, fm = forces()
    va = va + 0.5 * h * fa / m
    vb = vb + 0.5 * h * fb / m
    vm = vm + 0.5 * h * fm / mM
E_pair = 0.5 * mu * (va - vb)**2 + V(xb - xa)
E_end, K_M = cm_energy()
captured = (E_pair < -0.005) & (xm - xb > 1.0) & (on > 0)
assert captured.any()
assert E_pair[-1] > 0 and xb[-1] - xa[-1] > 1.0
assert abs(E_pair[-1] - E_rel) < 2e-3
# tolerance: time-step error of the integrator at the steep inner wall
assert np.max(np.abs(E_end - E_tot)[captured]) < 2e-3
share = 2 * m / (2 * m + mM)
K_M_formula = share * (E_tot - E_pair)
assert np.max(np.abs(K_M - K_M_formula)[captured]) < 2e-3
best = np.where(captured)[0][np.argmin(E_pair[captured])]

# ---- Quasi-bound state behind the centrifugal barrier
def VJ(r, J):
    return V(r) + hbar**2 * J * (J + 1) / (2 * mu * r * r)


def barrier(J):
    g = np.linspace(0.03, 3.0, 20000)
    p = VJ(g, J)
    i = np.argmin(np.where(g < 0.3, p, np.inf))
    j = i + np.argmax(p[i:])
    return g[i], g[j], p[j]


def barrier_formula(E, J):
    """Classical period in the well and transmission exp(-2S)."""
    rm, rb, _ = barrier(J)
    f = lambda r: VJ(r, J) - E
    r1, r2, r3 = brentq(f, 0.005, rm), brentq(f, rm, rb), brentq(f, rb, 50)
    th = (np.arange(4000) + 0.5) * np.pi / 4000 - np.pi / 2

    def nodes(lo, hi):
        c = 0.5 * (hi - lo)
        return 0.5 * (lo + hi) + c * np.sin(th), c * np.cos(th) * np.pi / 4000
    q, w = nodes(r1, r2)
    period = 2 * np.sum(w * np.sqrt(mu / (2 * np.abs(f(q)))))
    q, w = nodes(r2, r3)
    S = np.sum(w * np.sqrt(2 * mu * np.abs(f(q)))) / hbar
    return period, np.exp(-2 * S)


g = 0.006 * np.arange(1, 668)
candidates = []
for J in range(1, 26):
    rm, rb, top = barrier(J)
    box = g[g < rb]
    es, vecs = eigh(hamiltonian(box, VJ(box, J)))
    for i, E in enumerate(es):
        if 0.005 < E < 0.98 * top:
            trans = barrier_formula(E, J)[1]
            if 1e-7 < trans < 1e-2:
                candidates.append((abs(E - E_rel), J, E, top, vecs[:, i]))
assert candidates
_, Jq, E_box, top_q, vec = min(candidates, key=lambda c: c[0])
absorber = 0.1 * (np.clip(g - 1.5, 0, None) / 2.5)**2
H = hamiltonian(g, VJ(g, Jq)) - 1j * np.diag(absorber)
lu = lu_factor(H - E_box * np.eye(len(g)))
vec = np.concatenate([vec, np.zeros(len(g) - len(vec))]).astype(complex)
for _ in range(20):
    vec = lu_solve(lu, vec)
    vec /= np.linalg.norm(vec)
E_res = (vec @ (H @ vec)) / (vec @ vec)
tau = hbar / (-2 * E_res.imag)
period_q, trans_q = barrier_formula(E_res.real, Jq)
tau_formula = period_q / trans_q
assert E_res.real > 0 and tau > 0
assert 1 / 1.5 < tau / tau_formula < 1.5   # semiclassical prefactor

# ---- Photon emission into the lowest level, relativistic conservation
mp.mp.dps = 40
rest = mp.mpf(2 * m_kg * sc.c**2 / eV)
Q = mp.mpf(E_rel + B0)
M_mol = rest - mp.mpf(B0)
W = rest + mp.mpf(E_rel)
photon = mp.findroot(lambda e: e + mp.sqrt(M_mol**2 + e**2) - W, Q)
recoil = Q - photon
assert abs(recoil / (Q**2 / (2 * rest)) - 1) < 1e-6

# ---- Gas conditions and neglected effects
T, p_torr, sigma = 500.0, 1.0, 0.3
density = p_torr * sc.torr / (sc.k * T)
speed = np.sqrt(8 * sc.k * T / (np.pi * m_kg))   # two partners of mass 2m
t_gas = 1e9 / (density * sigma * 1e-18 * speed)
kT = sc.k * T / eV
mu_p = sc.value("proton mag. mom. to nuclear magneton ratio")
ratio = sc.m_e / sc.m_p
hyperfine = (8 / 3 * sc.alpha**4 * sc.m_e * sc.c**2 / eV * ratio * mu_p
             / (1 + ratio)**3)
excite = 0.75 * sc.value("Rydberg constant times hc in eV") / (1 + ratio)

print(f"H atom mass: {m_kg:.4e} kg")
print(f"atom speeds, at right angles: {v1[0]*1e6:.0f}, {v2[1]*1e6:.0f} m/s")
print(f"relative speed: {np.hypot(*v_rel)*1e6:.0f} m/s")
print(f"total kinetic energy, lab: {K_lab:.4f} eV")
print(f"centre-of-mass kinetic energy: {K_cm:.4f} eV")
print(f"relative kinetic energy E_rel: {E_rel:.4f} eV = {E_rel*eV:.3e} J")
print(f"Morse depth {depth} eV, range {a} 1/nm, minimum {r_e} nm")
print(f"number of bound levels, J=0: {len(levels)}")
print(f"binding energy, lowest level: {B0:.4f} eV = {B0*eV:.3e} J")
print(f"binding energy, highest level: {B_top*1e3:.3f} meV")
print(f"energy to remove for lowest level: {E_rel+B0:.4f} eV")
print(f"energy to remove for highest level: {E_rel+B_top:.4f} eV")
print("TWO ATOMS, CLASSICAL")
print("impact parameters:", impacts, "nm")
print("separations after 2000 fs:", np.round(final_sep, 2), "nm")
print(f"largest drift of internal energy: {max(drift):.1e} eV")
print(f"impact 0.1 nm: smallest sampled separation {r_close:.4f} nm")
print(f"impact 0.1 nm: peak relative kinetic energy {K_peak:.3f} eV")
print(f"impact 0.1 nm: time with r < 0.3 nm {contact:.1f} fs")
print("TWO ATOMS, WAVE PACKET (J=0)")
print(f"largest sampled probability of r < 0.3 nm: {max(inside):.3f}")
print(f"final probability of r < 0.3 nm: {inside[-1]:.1e}")
print(f"largest probability in bound levels: {max(bound):.1e}")
print("THIRD BODY, COLLINEAR")
print(f"third-body mass / atom mass: {mM/m:.0f}; speed 4000 m/s")
print(f"wall: {wall} eV, steepness {steep} 1/nm")
print(f"starts tried: {len(lag)-1}; captured: {captured.sum()}")
print(f"shown start, third body behind atom: {lag[best]:.2f} nm")
print(f"total energy in common CM frame: {E_tot[best]:.4f} eV")
print(f"final pair energy: {E_pair[best]:.3f} eV")
print(f"final third-body energy, trajectory: {K_M[best]:.3f} eV")
print(f"final third-body energy, formula: {K_M_formula[best]:.3f} eV")
print(f"pair energy with third body off: {E_pair[-1]:.4f} eV")
print("QUASI-BOUND STATE")
print(f"J = {Jq}; energy {E_res.real:.4f} eV; barrier top {top_q:.4f} eV")
print(f"classical period in well: {period_q:.1f} fs")
print(f"barrier transmission exp(-2S): {trans_q:.2e}")
print(f"lifetime, absorbing boundary: {tau/1e3:.3g} ps")
print(f"lifetime, barrier formula: {tau_formula/1e3:.3g} ps")
print("PHOTON, LOWEST LEVEL")
print(f"photon energy: {float(photon):.4f} eV")
print(f"molecular recoil energy: {float(recoil):.2e} eV")
print("GAS AND NEGLECTED EFFECTS")
print(f"gas: {p_torr} Torr, {T:.0f} K, kT = {kT:.4f} eV")
print(f"number density: {density:.3e} 1/m^3")
print(f"chosen collision cross-section: {sigma} nm^2")
print(f"mean relative speed, partners of mass 2m: {speed:.0f} m/s")
print(f"time between gas collisions: {t_gas:.1f} ns")
print(f"encounter time / gas collision time: {contact*1e-6/t_gas:.1e}")
print(f"quasi-bound life / gas collision time: {tau*1e-6/t_gas:.1e}")
print(f"hyperfine splitting of one atom: {hyperfine*1e6:.2f} micro-eV")
print(f"first electronic excitation of H: {excite:.2f} eV")
print(f"mass defect / pair mass: {B0/float(rest):.1e}")
print("all assertions hold")
```

Printed output:

```
H atom mass: 1.6735e-27 kg
atom speeds, at right angles: 4000, 3000 m/s
relative speed: 5000 m/s
total kinetic energy, lab: 0.1306 eV
centre-of-mass kinetic energy: 0.0653 eV
relative kinetic energy E_rel: 0.0653 eV = 1.046e-20 J
Morse depth 4.7 eV, range 20.0 1/nm, minimum 0.074 nm
number of bound levels, J=0: 17
binding energy, lowest level: 4.4249 eV = 7.089e-19 J
binding energy, highest level: 1.820 meV
energy to remove for lowest level: 4.4902 eV
energy to remove for highest level: 0.0671 eV
TWO ATOMS, CLASSICAL
impact parameters: [0.0, 0.1, 0.2, 0.3, 0.4] nm
separations after 2000 fs: [9.01 8.98 8.88 8.68 8.18] nm
largest drift of internal energy: 4.7e-09 eV
impact 0.1 nm: smallest sampled separation 0.0411 nm
impact 0.1 nm: peak relative kinetic energy 4.765 eV
impact 0.1 nm: time with r < 0.3 nm 29.5 fs
TWO ATOMS, WAVE PACKET (J=0)
largest sampled probability of r < 0.3 nm: 0.277
final probability of r < 0.3 nm: 3.0e-10
largest probability in bound levels: 6.4e-09
THIRD BODY, COLLINEAR
third-body mass / atom mass: 2; speed 4000 m/s
wall: 50.0 eV, steepness 40.0 1/nm
starts tried: 61; captured: 17
shown start, third body behind atom: 0.39 nm
total energy in common CM frame: 0.1489 eV
final pair energy: -0.036 eV
final third-body energy, trajectory: 0.093 eV
final third-body energy, formula: 0.093 eV
pair energy with third body off: 0.0653 eV
QUASI-BOUND STATE
J = 19; energy 0.0618 eV; barrier top 0.0911 eV
classical period in well: 58.7 fs
barrier transmission exp(-2S): 2.67e-04
lifetime, absorbing boundary: 226 ps
lifetime, barrier formula: 219 ps
PHOTON, LOWEST LEVEL
photon energy: 4.4902 eV
molecular recoil energy: 5.37e-09 eV
GAS AND NEGLECTED EFFECTS
gas: 1.0 Torr, 500 K, kT = 0.0431 eV
number density: 1.931e+22 1/m^3
chosen collision cross-section: 0.3 nm^2
mean relative speed, partners of mass 2m: 3241 m/s
time between gas collisions: 53.3 ns
encounter time / gas collision time: 5.5e-07
quasi-bound life / gas collision time: 4.2e-03
hyperfine splitting of one atom: 5.87 micro-eV
first electronic excitation of H: 10.20 eV
mass defect / pair mass: 2.4e-09
all assertions hold
```
